# Self-heating in voltage acceleration and pulsed hot-carrier stress

Dear colleague,

The voltage exponent you read from a hot-carrier stress contains a thermal part, because a change of voltage also changes the dissipated power and hence the channel temperature. I derive this part first for direct current (DC), then for rectangular pulses, and finally put numbers to a bulk silicon FinFET.

## Premises and conventions

1. **Heat.** The channel has one temperature $T$, one heat capacity $C$ and one thermal resistance $R_{th}$ to surroundings held at $T_0$. Both $C$ and $R_{th}$ are constant, so there is one thermal time $\tau=R_{th}C$.
2. **Power.** While the stress is on, the device dissipates $P(V)>0$, a differentiable function of the stress voltage alone. While it is off, the power is zero. Any other bias is either fixed or tied to $V$.
3. **Damage.** A damage coordinate $X$ grows during stress at the rate
$$r=A\,V^{p}\exp\!\left(-\frac{E_a}{k_BT}\right),\tag{1}$$
with constant $A$, $p$ and $E_a$ and with $T$ the momentary temperature. It does not change while the stress is off. The measured parameter shift is an increasing function of $X$, so a failure criterion corresponds to a fixed value $X_f$.

In powers and logarithms $V$ means the voltage divided by 1 V. The apparent exponent is $n=d\ln r/d\ln V$, taken at fixed $T_0$. Under DC stress in the thermal steady state the lifetime is $X_f/r$, so its logarithmic slope is $-n$.

## The exponent under DC stress

In the steady state the heat flow $(T-T_0)/R_{th}$ equals $P$, so
$$T=T_0+\Delta,\qquad \Delta=R_{th}P(V).\tag{2}$$
The logarithm of (1) is $\ln r=\ln A+p\ln V-E_a/(k_BT)$. Since the derivative of $-1/T$ with respect to $T$ is $1/T^2$, the chain rule gives
$$n=p+\frac{E_a}{k_BT^2}\frac{dT}{d\ln V}
=p+\frac{E_a}{k_BT^2}\,R_{th}\frac{dP}{d\ln V}.\tag{3}$$

Write $q=d\ln P/d\ln V$, so that $dP/d\ln V=qP$. If the current varies as $V^m$ and $P$ is current times $V$, then $q=m+1$. Equation (3) becomes
$$n=p+\frac{qE_a}{k_B}\,g(\Delta),\qquad g(y)=\frac{y}{(T_0+y)^2}.\tag{4}$$
For $q>0$, heating therefore raises the apparent exponent if $E_a>0$ and lowers it if $E_a<0$.

To recover $p$ from two DC stresses, subtract the logarithms of (1) at $V_1$ and $V_2$:
$$p=\frac{\ln(r_2/r_1)-\dfrac{E_a}{k_B}\left(\dfrac1{T_1}-\dfrac1{T_2}\right)}{\ln(V_2/V_1)}.\tag{5}$$
This form needs the two temperatures but no assumption about the shape of $P(V)$ between them.

## What the thermal part does to an extrapolation

The derivative of $g$ is
$$g'(y)=\frac{T_0-y}{(T_0+y)^3},\tag{6}$$
which is positive for $0<y<T_0$. Take $E_a>0$ and constant $q>0$. As long as the rise stays below $T_0$, the exponent $n$ then increases with voltage.

Suppose you measure the slope $n_s$ at a stress voltage $V_s$ and extend it as a pure power law to a lower voltage $V_u$. Let $F$ be the rate from (1) at $V_u$ divided by the extrapolated rate. Integrating both slopes down from $V_s$ gives
$$\ln F=\int_{V_u}^{V_s}\frac{n_s-n(V)}{V}\,dV
=(n_s-p)\ln\frac{V_s}{V_u}-\frac{E_a}{k_B}\left(\frac1{T_u}-\frac1{T_s}\right).\tag{7}$$
The integrand is positive below $V_s$, so $F>1$. The extrapolated DC lifetime is too long by the factor $F$.

## The temperature under pulses

Let the pulses have period $t_0$ and duty $D$, with $0<D<1$, so that each pulse lasts $Dt_0$. The heat balance is
$$C\frac{d(T-T_0)}{dt}=P_{\rm now}(t)-\frac{T-T_0}{R_{th}},$$
where $P_{\rm now}$ is $P$ during a pulse and zero between pulses. Multiply by $R_{th}$, divide by $\Delta=R_{th}P$, and define $u=(T-T_0)/\Delta$:
$$\tau\frac{du}{dt}=1-u\ \ \text{(on)},\qquad \tau\frac{du}{dt}=-u\ \ \text{(off)}.\tag{8}$$

The difference between two solutions decays as $e^{-t/\tau}$ in both phases. Every starting condition therefore leads to the same periodic state, which I use from here on.

Let $u_0$ be the value at the start of a pulse, $u_1$ the value at its end, and $x=t_0/\tau$. Solving (8) in each phase gives
$$u_1=1-(1-u_0)e^{-Dx},\qquad u_0=u_1e^{-(1-D)x}.\tag{9}$$
Insert the second relation into the first. The two exponentials multiply to $e^{-x}$, so $u_1=1-e^{-Dx}+u_1e^{-x}$. During a pulse $u$ rises towards 1, and between pulses it falls, so $u_1$ is the peak:
$$T_{\rm peak}-T_0=R_{th}P\,\frac{1-e^{-Dt_0/\tau}}{1-e^{-t_0/\tau}}.\tag{10}$$

For $t_0\to\infty$ at fixed $D$ both exponentials vanish and the peak rise tends to the DC value $R_{th}P$. For short periods, expand numerator and denominator to second order in $x$:
$$u_1=\frac{Dx-D^2x^2/2+\dots}{x-x^2/2+\dots}
=D\left[1+\frac{(1-D)x}{2}+\dots\right].\tag{11}$$
The peak rise thus tends to $D\,R_{th}P$ as $t_0\to0$.

The same value is the mean rise at any period. Integrate (8) over one full period: the left side vanishes because $u$ returns to its initial value, and the right side gives $Dt_0$ minus the integral of $u$. Hence the mean of $u$ is $D$. Frequency changes the swing about this mean but not the mean itself.

## The damage under pulses

Damage accumulates only during the pulses, by premise 3, so the temperature inside the pulse is what enters. Let $z$ run from 0 to 1 across a pulse. From (9),
$$1-u_0=\frac{1-e^{-(1-D)x}}{1-e^{-x}},$$
and therefore
$$u(z)=1-\frac{1-e^{-(1-D)x}}{1-e^{-x}}\,e^{-Dxz},\qquad T(z)=T_0+\Delta\,u(z).\tag{12}$$

Denote the average over the pulse by $\langle f\rangle=\int_0^1 f(z)\,dz$. At equal voltage and equal total on-time, the damage $X$ under pulses relative to that under steady DC stress is
$$S=\frac{\langle e^{-E_a/k_BT(z)}\rangle}{e^{-E_a/k_B(T_0+\Delta)}}.\tag{13}$$
For $E_a>0$ the Arrhenius factor increases with temperature. Putting the peak temperature (10) in place of $T(z)$ therefore overestimates $S$.

For the exponent, note that $u(z)$ depends on $D$ and $x$ but not on $V$. Thus $dT(z)/d\ln V=u(z)\,R_{th}\,dP/d\ln V$. The integrand is smooth on a finite interval, so I may differentiate under the integral. The logarithmic slope of the pulse-averaged rate is
$$n_{\rm pulse}=p+\frac{E_a}{k_B}R_{th}\frac{dP}{d\ln V}\;
\frac{\langle u\,T^{-2}e^{-E_a/k_BT}\rangle}{\langle e^{-E_a/k_BT}\rangle}.\tag{14}$$

Two limits follow.

**Fast pulses, $t_0\to0$.** Both $u_1$ and $u_0=u_1e^{-(1-D)x}$ tend to $D$, and $u(z)$ lies between them. The temperature becomes $T_D=T_0+D\Delta$ throughout the pulse, so
$$S\to\exp\!\left[-\frac{E_a}{k_B}\left(\frac1{T_D}-\frac1{T_0+\Delta}\right)\right],\qquad
n_{\rm pulse}\to p+\frac{E_a}{k_BT_D^2}\,D\,R_{th}\frac{dP}{d\ln V}.\tag{15}$$
In the notation of (4) the thermal part is now $(qE_a/k_B)\,g(D\Delta)$. By (6) it is smaller than the DC part when $\Delta<T_0$ and $qE_a>0$.

**Slow pulses, $t_0\to\infty$.** At every fixed $z>0$ the exponential in (12) vanishes and $u\to1$. The integrands stay bounded, so by bounded convergence $S\to1$ and (14) returns to (3).

## Numerical illustration: a bulk silicon FinFET

Consider a model bulk silicon FinFET with surroundings at 300 K and a DC rise of 60 K at the stress voltage. I assume $E_a=$ 0.15 eV, $p=$ 15, a constant $q=$ 2 and $\tau=$ 100 ns. The results below belong to this model.

**DC stress.** The channel is at 360 K. Equation (4) gives a thermal part of 1.61, so the apparent exponent is 16.61 instead of 15. Extending this slope to 0.5 times the stress voltage, where the rise is 15.0 K, gives $F=$ 1.53 from (7). The power-law extrapolation overstates the DC lifetime there by that factor.

**Pulsed stress.** With $D=$ 0.2, equations (10), (13) and (14) give the three finite periods. The first row is the limit (15), and the last is steady DC stress.

| Period | Peak rise (K) | Damage ratio $S$ at equal on-time | Thermal part of exponent |
|---|---|---|---|
| $t_0\to0$ | 12.0 | 0.475 | 0.429 |
| 10 ns | 12.5 | 0.475 | 0.429 |
| 100 ns | 17.2 | 0.481 | 0.453 |
| 1000 ns | 51.9 | 0.698 | 1.11 |
| DC | 60 | 1 | 1.61 |

At 10 ns the damage ratio and the thermal part of the exponent agree with the fast limit within one percent. From there to DC, all three quantities increase with each row. At 1000 ns, using the peak temperature throughout the pulse would give a damage ratio of 0.894 instead of 0.698.

For this model, a fast-pulse test and a DC test at the same voltage and total on-time thus differ in damage by a factor of 2.10, through temperature alone. To compare them, evaluate (13) at the actual period and duty. To compare their voltage slopes, subtract the thermal part in (14) from the pulsed exponent and that in (3) from the DC exponent; both then return the same $p$.